# Why bias-temperature recovery is logarithmic: flat density of logarithmic lifetimes

## What a single time constant gets wrong

A transistor held at high gate bias and temperature acquires a threshold shift, which begins to decay when the stress ends. Suppose the readings are fitted by one exponential plus a constant remainder. The fitted time constant then follows the time of measurement: readings near a millisecond suggest milliseconds, readings near an hour suggest hours. An extrapolation from either is wrong, and so is the estimate of what was lost before the first reading. In the example below, a reading 1 ms after stress finds 30.0 mV where the shift at the end of stress was 46.4 mV.

A broad distribution of emission times removes the difficulty, but breadth alone does not give a logarithm. The density of lifetimes, counted per unit $\ln\tau$ and averaged over about a decade, must also be nearly flat.

## The first contribution: one trap

Let $t=0$ be the end of stress and $V(t)>0$ the magnitude of the mean recoverable shift. A permanent part would add a constant and leave every slope below unchanged. Assume that the traps are independent, that all those counted are filled at $t=0$, and that each empties at a constant rate $1/\tau$ without refilling. The probability $p$ that a trap is still filled obeys

$$\frac{dp}{dt}=-\frac p\tau,\qquad p(0)=1\quad\Rightarrow\quad p=e^{-t/\tau}.$$

It falls to 0.9 at $t=-\tau\ln0.9$ and to 0.1 at $t=\tau\ln10$. The ratio of these times is 21.9, or 1.34 decades, whatever $\tau$ is. One lifetime cannot produce a decay spread over many decades.

## The second contribution: the sum over lifetimes

Put $u=\ln\tau$, with times in a fixed unit. Let $g(u)\,du$ be the threshold shift carried at $t=0$ by traps in $du$. This density is weighted by step height and includes only traps that the stress has filled. Adding the decays gives

$$V(t)=\int g(u)\,e^{-te^{-u}}\,du .\tag{1}$$

Now let $g=G$ for $\tau_1<\tau<\tau_2$ and zero elsewhere. Substitute $s=te^{-u}=t/\tau$. Then $ds=-s\,du$, so $du=-ds/s$, and the minus sign is absorbed by exchanging the limits:

$$V(t)=G\int_{t/\tau_2}^{t/\tau_1}\frac{e^{-s}}s\,ds
=G\left[E_1\!\left(\frac t{\tau_2}\right)-E_1\!\left(\frac t{\tau_1}\right)\right],\tag{2}$$

where $E_1(x)=\int_x^\infty e^{-s}ds/s$. At $t=0$, equation (1) gives $V_0=G\ln(\tau_2/\tau_1)$.

To find the logarithm, split $E_1$ at $s=1$ and write $e^{-s}=1-(1-e^{-s})$ in the lower part:

$$E_1(x)=-\ln x-\int_x^1\frac{1-e^{-s}}s\,ds+\int_1^\infty\frac{e^{-s}}s\,ds
=-\ln x+R(x)-c,$$

$$R(x)=\int_0^x\frac{1-e^{-s}}s\,ds,\qquad
c=\int_0^1\frac{1-e^{-s}}s\,ds-\int_1^\infty\frac{e^{-s}}s\,ds .$$

Integration by parts, using $1-e^{-s}$ as the antiderivative of $e^{-s}$ below 1 and $-e^{-s}$ above it, makes the boundary terms vanish and gives $\int_0^\infty e^{-s}\ln s\,ds=-c$. The left side is $\Gamma'(1)=-\gamma$, so $c=\gamma=0.577$, Euler's constant. Hence

$$V(t)=G\left[\ln\frac{\tau_2}t-\gamma+R\!\left(\frac t{\tau_2}\right)-E_1\!\left(\frac t{\tau_1}\right)\right].\tag{3}$$

Since $0\le1-e^{-s}\le s$, we have $0\le R(x)\le x$. Also $E_1(y)<e^{-y}/y$, because $1/s<1/y$ throughout the integral. Both corrections are therefore small when $\tau_1\ll t\ll\tau_2$, and

$$V(t)\simeq G\left[\ln(\tau_2/t)-\gamma\right],$$

a loss of $G\ln10$ per decade of time.

## The third contribution: the ends

From $dE_1/dx=-e^{-x}/x$ follows $dE_1(t/\tau)/d\ln t=-e^{-t/\tau}$. The loss per unit $\ln t$ is thus

$$S(t)\equiv-\frac{dV}{d\ln t}=G\left(e^{-t/\tau_2}-e^{-t/\tau_1}\right).\tag{4}$$

It falls to $0.95G$ near $t=\tau_1\ln20$ at the short end and near $t=-\tau_2\ln0.95$ at the long end, provided the ends are far apart. The straight part is shorter than the lifetime range by

$$\log_{10}\frac{\ln20}{-\ln0.95}=1.77\ \text{decades}.$$

For $t\ll\tau_1$ the slope vanishes because nothing has had time to empty. For $t\gg\tau_2$ it vanishes because nothing is left. The straight line reaches zero at $t=\tau_2e^{-\gamma}$, where the true $V$ is still positive, so this crossing is not the end of recovery.

## Why equal decades lose equal amounts

Differentiate (1) for an arbitrary density. Since $d(te^{-u})/d\ln t=te^{-u}$,

$$S(t)=\int g(u)\,K(\ln t-u)\,du,\qquad K(x)=e^x e^{-e^x}.\tag{5}$$

The measured slope is the density of logarithmic lifetimes seen through a blur $K$. With $s=e^x$, the measure $K\,dx$ becomes $e^{-s}ds$, so the area is 1. Moreover,

$$\int K(x)e^{zx}dx=\int_0^\infty s^ze^{-s}ds=\Gamma(1+z),$$

and the standard expansion $\ln\Gamma(1+z)=-\gamma z+\pi^2z^2/12+\dots$ gives the mean $-\gamma$ and the variance $\pi^2/6$ of $x$. At time $t$ the slope samples lifetimes centred, on the logarithmic scale, at $e^\gamma t=1.78\,t$. The full width of $K$ at half maximum is 1.06 decades.

Where the density is flat, each decade of waiting therefore removes one decade's worth of shift, drawn mostly from lifetimes near the times waited and partly from the neighbouring decades. If every decade of lifetimes carries the same shift, every decade of time removes the same amount. Conversely, for independent first-order traps, a constant slope over many decades requires lifetimes spread over those decades.

**Fine structure.** A logarithm does not show that the density is smooth. Place one lifetime in each decade, each carrying $G\ln10$. The Fourier series of this comb is $G[1+2\sum_m\cos m\omega(u-u_0)]$ with $\omega=2\pi/\ln10=2.73$. By (5), the blur multiplies the first harmonic by $|\Gamma(1+i\omega)|=\sqrt{\pi\omega/\sinh\pi\omega}=0.057$. The slope ripples by $\pm11.4\,\%$. Integration over $\ln t$ divides the ripple by $\omega$, so $V$ ripples by only $0.114\,G/2.73=0.042\,G$. Twelve discrete lifetimes would look almost like a continuum.

**Tilt.** Breadth without flatness fails. For $g=C\tau^a$ with $a<1$ and distant ends, put $u=\ln t-x$ in (5):

$$S(t)=Ct^a\int K(x)e^{-ax}dx=C\,\Gamma(1-a)\,t^a .$$

This slope is a power law. A density that rises tenfold over twelve decades has $a=1/12$. Over eight decades of time its slope would grow by $10^{8/12}=4.6$, a clearly bent curve.

## Where a flat density can come from

Let emission be thermally activated, $\tau=\tau_0e^{E/kT}$, with a common attempt time $\tau_0$. Let $D(E)\,dE$ be the shift carried by traps with barriers in $dE$. Since $E=kT(u-\ln\tau_0)$, we have $dE=kT\,du$, and

$$g(u)=kT\,D(E),\qquad \text{loss per decade}=kT\,D\ln10 .\tag{6}$$

One decade of lifetime is a barrier interval of only $2.3\,kT$. A barrier density that changes little over several $kT$ is locally flat in $\ln\tau$. For a straight line over many decades, its average over a few $kT$ must change little across the whole barrier range sampled. If the same traps are filled and $D$ and $\tau_0$ do not depend on temperature, the slope of the straight part is proportional to $T$.

## A worked transistor

Take a silicon p-channel transistor with a 2 nm SiO$_2$-like gate oxide of relative permittivity 3.9, after negative-bias stress at 398 K. The following are rough typical values: $5\times10^{11}$ filled traps per cm$^2$, lifetimes from $10^{-7}$ to $10^5$ s, and $\tau_0=10^{-13}$ s. Readings run from $10^{-5}$ to $10^3$ s.

The oxide capacitance is $C=\varepsilon/d=1.727\ \mu\mathrm{F/cm^2}$. With the charge placed at the silicon interface,

$$V_0=\frac{qN}{C}=46.4\ \mathrm{mV},\qquad
G=\frac{46.4}{12\ln10}=1.679\ \mathrm{mV},\qquad G\ln10=3.87\ \mathrm{mV/decade}.$$

At 1 ms the logarithmic law gives $1.679\,(\ln10^8-0.577)=29.96$ mV, equal to (2) at this precision. The 16.4 mV already lost is four decades of slope, 15.5 mV, plus $G\gamma=1.0$ mV. At $10^3$ s the law gives 6.76 mV and (2) gives 6.78 mV; the difference lies just below the bound $Gt/\tau_2=0.017$ mV, as expected from $R(x)\simeq x$ at small $x$. The slope stays within 5 % of $G$ over 10.2 decades, and recovery from 90 % to 10 % of $V_0$ takes 9.6 decades.

With $kT=0.0343$ eV, the lifetimes correspond to barriers from $kT\ln10^6=0.474$ eV to $kT\ln10^{18}=1.421$ eV. As a test of (6), 400,000 barriers were drawn uniformly from this interval, each with a random emission time. Between 1 ms and 10 s the sample lost 3.868 mV per decade, against 3.866 from the formula; the sampling error is about 0.2 %, so the closer agreement is accidental. At 300 K the same filled traps should lose $3.866\times300/398=2.91$ mV per decade over the same interval, and the sample agreed. The shortest lifetime is then about $10^{-5}$ s, so the first reading would no longer lie on the straight part.

## Weighing what was left out

**Shape of the barrier density.** Replace the flat density by a Gaussian with the same total shift, centred on the same range, with a standard deviation of 0.30 eV (3.8 decades). The slope becomes 2.99 mV per decade at the first reading, 4.81 at 0.1 s and 2.61 at the last. The last is lower than the first because the sampled lifetime is $1.78\,t$, which moves both readings 0.25 decade towards longer lifetimes. Such a curve is logarithmic only piecewise.

**Depth.** At threshold the field in the silicon is held fixed, so a charge sheet at depth $x$ adds a field $qN/\varepsilon$ only between itself and the gate. The shift is $qN(d-x)/\varepsilon$, smaller by the factor $1-x/d$. For $x=0.5$ nm this removes 25 % from the whole curve. If depth varied systematically with lifetime, it would also tilt $g$.

**Recapture.** Let a trap level lie an energy $\Delta$ on the emptying side at the recovery bias. With equal degeneracies, detailed balance makes the capture rate $b/\tau$, where $b=e^{-\Delta/kT}$:

$$\frac{dp}{dt}=-\frac p\tau+(1-p)\frac b\tau
\;\Rightarrow\; p=f+(1-f)e^{-(1+b)t/\tau},\quad f=\frac b{1+b}.$$

The factor $1+b$ merely shifts $\ln t$, while the slope is multiplied by $1-f$. A fall of the oxide field from 8 to 2 MV/cm moves levels at 0.5 nm by $W=0.30$ eV. If $\Delta$ is uniform from 0 to $W$ and unrelated to $\tau$,

$$\bar f=\frac{kT}{W}\left[\ln2-\ln(1+e^{-W/kT})\right]=7.9\,\% .$$

The logarithm survives, in this model with a slope 7.9 % lower. The figure rests on the sharp cut at $\Delta=0$ and on every level being full at $t=0$. If the level density continued uniformly beyond both ends of the window and were filled thermally during stress, the recoverable amount would be $\int[f(\Delta-W)-f(\Delta)]\,d\Delta=W$ per unit density, with $f(\Delta)=1/(1+e^{\Delta/kT})$. That equals the amount for a window that empties completely: levels with $\Delta<0$ empty in part and make up the loss. This estimate ignores changes of the silicon surface potential.

**Feedback, a rival explanation.** Identical traps could imitate a logarithm if the barrier rose as the others emptied. Let the filled fraction $n$ obey $dn/dt=-(n/\tau)e^{-r(1-n)}$, where $r\,kT$ is the total rise. Separating variables,

$$\frac t\tau=\int_n^1\frac{e^{r(1-m)}}m\,dm .$$

For large $r$ the integral is dominated by $m$ near $n$ and is about $e^{r(1-n)}/(rn)$, as long as $rn\gg1$ and $r(1-n)\gg1$. Then $1-n$ grows roughly as $(1/r)\ln t$, with no distribution at all. Matching the 9.6 decades needs a rise of 0.86 eV. In a mean-field estimate, the emptied charge can change the field by at most $qN/\varepsilon=0.232$ MV/cm, which over 0.5 nm gives 0.0116 eV, or $0.34\,kT$. The 90–10 % recovery then takes 1.42 decades instead of 1.34. For a barrier measured against the silicon surface, electrostatic feedback is too weak here by a factor of about 70. Against the gate or the bulk Fermi level, the level can move at fixed gate bias by at most $qN(d-x)/\varepsilon$, or 0.035 eV, which is still too weak by a factor of about 25. Other forms of coupling are not excluded by this estimate.

**Tunnelling alone.** Could depth supply the lifetimes without thermal barriers? If a trap can empty to the silicon or to the gate, whichever is nearer, the longest path is the one from mid-oxide, $d/2$. The longest lifetime is then $\tau_0e^{2\kappa d/2}=\tau_0e^{\kappa d}$, with $\kappa=\sqrt{2m\phi}/\hbar$. For a rough mass of $0.4\,m_e$ and barrier $\phi=4.5$ eV this gives $9\times10^{-8}$ s, about twelve decades short of $\tau_2$.

**Few traps.** Let the number of traps that empty in a decade be Poisson distributed with mean $\lambda$, and let the step heights $\eta$ be exponentially distributed, so that $\langle\eta^2\rangle=2\langle\eta\rangle^2$. The loss has mean $\lambda\langle\eta\rangle$ and variance $\lambda\langle\eta^2\rangle$, hence relative scatter $\sqrt{2/\lambda}$. A $10\times1\ \mu$m device has $\lambda=4167$ and a scatter of 2.2 %. A $100\times50$ nm device has 25 traps, $\lambda=2.08$ and a scatter of 98 %. Its individual recovery is a staircase with a mean step of 1.86 mV in the charge-sheet estimate, $q$ divided by the gate capacitance (non-uniform current flow in a doped channel can make real steps larger); the logarithm describes the average over many such devices.

| Effect | Consequence in this example |
|---|---|
| Gaussian barriers | local slope 2.6–4.8 mV/decade |
| Trap depth 0.5 nm | whole shift −25 % |
| Recapture | slope −7.9 % for a sharply cut level window |
| Electrostatic feedback | single-trap width +0.08 decade (barrier to the silicon surface) |
| Counting noise, small device | 98 % scatter per decade |

## Beside a real device

Shifts of tens of millivolts and recovery from microseconds to days are the rough regime of thin-oxide p-channel transistors after accelerated stress. The 8 MV/cm stress field is deliberately high, about 0.8 of a rough breakdown field of 10 MV/cm; the recovery field is 0.2 of it. Stress so close to breakdown may also create new defects, whose slow or permanent contribution is not sized here. The sharp ends of the lifetime range are a convenience of the model. Of the departures sized here, the one that bends the line most in a large device is a barrier density that is not flat: with the Gaussian above, the slope ranges from about a third below to about a quarter above 3.87 mV per decade. The logarithmic law is therefore safest within the decades actually measured, on large devices or averages of many small ones, at fixed temperature and recovery bias. The numerical output lists the values used.

## Numbers as computed

```
oxide thickness 2.0 nm, rel. permittivity 3.9
filled traps 5.0e+11 cm^-2, temperature 398 K
lifetimes 1e-07 to 1e+05 s = 12.0 decades
reading window 1e-05 to 1e+03 s
oxide capacitance 1.727 uF/cm^2
shift at end of stress V0 46.40 mV
density G 1.6792 mV per unit ln(tau)
slope G ln10 3.866 mV/decade
t = 1e-05 s: V = 37.696 mV, log law 37.696 mV
t = 1e-03 s: V = 29.963 mV, log law 29.963 mV
t = 1e-01 s: V = 22.230 mV, log law 22.230 mV
t = 1e+01 s: V = 14.497 mV, log law 14.497 mV
t = 1e+03 s: V = 6.780 mV, log law 6.764 mV
log-law error at last reading 0.0168 mV
log law reaches zero at 5.61e+04 s
lost before a reading at 1 ms 16.44 mV
slope within 5 % of G over 10.23 decades
decades lost at the two ends 1.766
kernel full width at half maximum 1.062 decades
kernel standard deviation 0.557 decades
typical lifetime seen at time t: 1.781 t
one lifetime per decade: slope ripple +-11.4 %
one lifetime per decade: voltage ripple +-0.070 mV
tilted density (x10 over range): exponent 0.0833
tilted density: slope last/first reading 4.57
kT at 398 K 0.03430 eV, attempt time 1e-13 s
barriers 0.474 to 1.421 eV
sampled slope at 398 K 3.868 mV/decade
slope at 300 K, same traps 2.914 mV/decade
sampled slope at 300 K 2.914 mV/decade
Gaussian barriers, sigma 0.30 eV = 3.80 decades
  slope first/centre/last reading 2.99 / 4.81 / 2.61 mV/decade
90-10 % recovery, one lifetime 1.34 decades
90-10 % recovery, flat density 9.62 decades
trap depth 0.5 nm, feedback field 0.232 MV/cm
feedback barrier rise 0.0116 eV = 0.338 kT
90-10 % recovery, one lifetime + feedback 1.42 decades
barrier rise needed to imitate flat density 0.86 eV
fields: stress 8, recovery 2 MV/cm
rough breakdown field 10 MV/cm; shares 0.8 and 0.2
swept level range 0.30 eV
recapture lowers slope by 7.9 %
trap depth lowers whole shift by 25 %
large device 10 x 1 um: 50000 traps, 4167 per decade
  scatter of loss per decade 2.2 %
small device 100 x 50 nm: 25 traps, 2.08 per decade
  scatter of loss per decade 98 %
  mean step per trap 1.86 mV
tunnelling: mass 0.4 m_e, barrier 4.5 eV
longest lifetime by tunnelling alone 9.3e-08 s
```
